Why metastable muonic hydrogen survives collisions below the 2P threshold

**The decision: which collisions may excite 2S**

A kinetic calculation for muonic hydrogen in H2 gas must decide, collision by collision, whether the channel 2S → 2P is open. If it is, the collision may excite the atom to 2P; an atom so excited radiates to 1S within picoseconds and is lost from the metastable state. If it is closed, the atom normally leaves the collision still in 2S. The dividing line is a relative kinetic energy of about 0.20 eV. For an H2 molecule at rest this means a laboratory energy of about 0.31 eV for the muonic atom.

The line applies to real excitation. Below it a small radiative loss remains, because 2P is admixed during the encounter. Nonradiative quenching to 1S releases roughly 2 keV and has no such threshold. It can proceed through short-lived molecular complexes, can limit the lifetime in real gas, and is not calculated here.

**Why 2P lies above 2S**

In the nonrelativistic Coulomb problem 2S and 2P are degenerate, and the Dirac equation with a fixed point nucleus keeps 2S1/2 and 2P1/2 degenerate. The dominant splitting in muonic hydrogen comes from virtual electron pairs. For this derivation let ħ = c = 1, let m_e be the electron mass and m_r the muon-proton reduced mass. One-loop vacuum polarization multiplies the Coulomb interaction −4πα/q² by 1 + Π, with

Π(q²) = (2α/π) ∫₀¹ dx x(1−x) ln[1 + q²x(1−x)/m_e²].

This standard one-loop function is the starting point. Put x = (1+v)/2. The integrand is even in v, so v may run from 0 to 1:

Π = (α/2π) ∫₀¹ dv (1−v²) ln[1 + q²(1−v²)/(4m_e²)].

Integrate by parts with v − v³/3 as the integral of 1−v². The boundary terms vanish, since the logarithm is zero at v = 1 and v − v³/3 is zero at v = 0. Hence

Π = (αq²/π) ∫₀¹ dv v²(1−v²/3)/[4m_e² + q²(1−v²)].

Now set t = 1/√(1−v²), so that dv = dt/[t²√(t²−1)]. This gives

Π = (2αq²/3π) ∫₁^∞ dt w(t)/(q² + 4m_e²t²),
w(t) = [√(t²−1)/t²][1 + 1/(2t²)].

The factor q² cancels the Coulomb denominator. Since 4π/(q²+κ²) is the Fourier transform of exp(−κr)/r, the added potential is the Uehling potential

V_U(r) = −(2α/3π)(α/r) ∫₁^∞ dt w(t) exp(−2m_e t r).

It is attractive. To average it, measure r in muonic Bohr radii a_μ = 1/(m_rα) and define λ = 2t m_e/(m_rα). The radial functions are

R2S = (1−r/2)exp(−r/2)/√2,  R2P = r exp(−r/2)/√24.

With s = 1+λ, the averages of exp(−λr)/r are

I_S = ½ ∫₀^∞ dr (r − r² + r³/4) exp(−sr)
= ½(1/s² − 2/s³ + 3/(2s⁴)),

I_P = (1/24) ∫₀^∞ dr r³ exp(−sr) = 1/(4s⁴).

Their difference is

I_S − I_P = (s² − 2s + 1)/(2s⁴) = λ²/[2(1+λ)⁴].

The 2S level is lowered more than 2P, so E(2P) − E(2S) is

Δ_VP = m_rα² (α/3π) ∫₁^∞ dt w(t) λ²/(1+λ)⁴.

Every factor in the integrand is nonnegative. At this order, vacuum polarization therefore places 2P above 2S for any reduced mass.

The size depends on how far the atom reaches into the polarization cloud. If the atom is much larger than the electron Compton length, λ is large and λ²/(1+λ)⁴ → 1/λ². The remaining integral follows from t = 1/cos θ:

∫₁^∞ dt w(t)/t² = 1/3 + ½(2/15) = 2/5.

Therefore, in that limit,

Δ_VP → m_rα² (α/3π)(m_rα/2m_e)²(2/5) = α⁵m_r³/(30πm_e²).

Ordinary hydrogen is close to this limit, and the full integral gives 1.11×10⁻⁷ eV. Multiplying by the cube of the reduced-mass ratio, about 186³, would predict 0.71 eV for muonic hydrogen. The full integral gives 0.205 eV. The cubic law fails because a_μ = 285 fm is smaller than the reduced electron Compton length, 386 fm. A momentum-space calculation, which uses Π directly, tests the 0.205 eV.

The finite proton raises 2S. Its charge form factor begins as 1 − q²r_p²/6, where r_p is the rms charge radius. In muonic atomic units the change of −4π/q² is then +2πr_p²/3, a contact potential. Because |ψ2S(0)|² = 1/(8π), the shift is

Δ_size = (2πr_p²/3)/(8π) = r_p²/12.

The 2P density vanishes at the origin, so its shift is neglected. For r_p = 0.841 fm the lift is 0.0037 eV. An integral over a uniformly charged sphere agrees within the 1% tolerance of the test. The gap used below is

Δ = 0.2050 − 0.0037 = 0.2013 eV.

This is a leading-order value. It omits higher-order vacuum polarization, muon self-energy, further recoil and hyperfine structure. The final state is 2P1/2, the lower fine-structure level. The rounded result, 0.20 eV, refers to hyperfine-averaged levels. The 2S hyperfine splitting is about 0.023 eV at leading order, so the gap to 2P1/2 ranges from about 0.19 to 0.22 eV depending on the hyperfine states involved.

**Why reaching 2P means losing the atom**

Three rates decide the fate of an atom. In atomic units, with c = 1/α, the electric-dipole decay rate is (4/3)α³ω³|d|². For 2P → 1S, ω = 3/8, and with R1S = 2exp(−r) the radial integral is

(2/√24) ∫₀^∞ dr r⁴exp(−3r/2) = 2√24(2/3)⁵.

The angular factor 1/3 gives |d|² = 32(2/3)¹⁰. Thus

Γ_2P = (4/3)α³(3/8)³·32(2/3)¹⁰ = (2/3)⁸α³.

In muonic units the formula is unchanged, and the rate scales with m_r. It is 1.165×10¹¹ s⁻¹, a lifetime of 8.58 ps.

An isolated 2S atom has no such one-photon path, since 2P lies above it and an S → S electric-dipole transition is forbidden. It can emit two dipole photons with ω₁ + ω₂ = 3/8. The second-order radial amplitude is

A(ω₁) = Σₙ ⟨1S|r|nP⟩⟨nP|r|2S⟩ [1/(Eₙ−E₂+ω₁) + 1/(Eₙ−E₂+ω₂)],

where the sum includes the continuum. The angular integration makes the Cartesian amplitude δᵢⱼA/3. Each photon contributes a field factor 2πω and a phase space ω²α³dω dΩ/(2π)³. The golden rule supplies 2π, and a factor ½ prevents counting the same pair twice. Summing |e₁·e₂|² over polarizations and directions gives 3(8π/3)² = 64π²/3. The product of constants is

½·2π·(2π)²·(2π)⁻⁶·(64π²/3)·(1/9) = 4/(27π),

and so

Γ_2γ = (4α⁶/27π) ∫₀^(3/8) dω₁ ω₁³ω₂³A².

The result is about 1.53×10³ s⁻¹. Length and velocity forms of the amplitude agree at three tested photon frequencies.

Muon decay, taken from lowest-order weak theory without radiative or binding corrections (the radiative one changes the third figure), has a rate of 4.57×10⁵ s⁻¹. An isolated 2S atom therefore lives for 1/(4.57×10⁵ + 1.53×10³) s ≈ 2.18 μs, nearly the muon lifetime. A 2P atom lives about 250 000 times less. At gas densities where collisions are many picoseconds apart, excitation to 2P is in practice a loss.

**From the gap to the laboratory threshold**

Let m be the mass of the muonic atom, M the mass of H2, and T = ½mv² the laboratory energy with H2 at rest. Momentum conservation fixes the centre-of-mass velocity at mv/(m+M). The energy tied to that motion is

½(m+M)[mv/(m+M)]² = T m/(m+M).

It cannot be spent on excitation. What remains is E = T M/(m+M). The condition E ≥ Δ becomes

T ≥ T_th = Δ(1 + m/M).

Here m/M = 0.556, so

T_th = 0.2013 × 1.556 eV ≈ 0.313 eV.

The threshold was also tested by minimizing the final kinetic energy at fixed total momentum. If a free hydrogen atom at rest were the target, the larger mass ratio would raise the threshold to 0.425 eV. The value 0.31 eV belongs to a molecule that recoils as a whole and keeps its internal state.

A warm gas has no sharp laboratory threshold. At 300 K the rms H2 velocity along one axis is 1112 m/s, while excitation needs a relative speed of 7345 m/s. For a molecule approaching head-on at that rms speed, the muonic atom must supply only 7345 − 1112 = 6233 m/s:

T = 0.3133 × (6233/7345)² eV ≈ 0.226 eV.

A receding molecule raises the requirement. Rotation can also contribute. A rigid rotor has energy J(J+1)/(2I), so J = 2 → 0 releases 3/I. With a round bond length of 1.4 bohr this is 0.045 eV. If the collision transfers all of it, the threshold for H2 initially at rest becomes

(0.2013 − 0.0454) × 1.556 eV ≈ 0.243 eV.

How often this transfer occurs is a dynamical question that energy conservation does not answer.

**What a collision does below threshold**

The field F of the molecule couples 2S to the 2P state aligned with it. The radial dipole integral is

(1/√48) ∫₀^∞ dr (1−r/2)r⁴exp(−r) = (24−60)/√48 = −3√3,

and the angular factor is 1/√3. The coupling therefore has magnitude V = 3a_μF in Hartree units. The dipole length 3a_μ is only 0.0161 bohr, but fields inside a molecule are strong. At 1.5 bohr from a hydrogen atom the coupling is 0.083 eV, which is not small compared with Δ.

For a static field, the two-level matrix with diagonal energies 0 and Δ and off-diagonal element V has a lower eigenstate with 2P fraction

f = ½[1 − Δ/√(Δ² + 4V²)].

At V = 0.10 eV, f ≈ 0.145. Such mixing does not by itself destroy the atom. When the field falls away slowly enough, the state returns to 2S. The loss comes from radiation during the encounter.

A one-dimensional wave model includes the motion as well. Let m_c be the reduced mass of the muonic atom and H2, and use Hartree units:

−ψ_S″/(2m_c) + Vψ_P = Eψ_S,
−ψ_P″/(2m_c) + (Δ − iΓ/2)ψ_P + Vψ_S = Eψ_P.

Here Γ = Γ_2P. Define the flux of each component as j = Im(ψ*ψ′)/m_c. Inserting the wave equations makes the coupling terms cancel in the sum:

d(j_S + j_P)/dx = −Γ|ψ_P|².

For E < Δ the 2P wave decays outside the coupling region and carries no flux to infinity, apart from a negligible effect of its width. With an incoming wave of unit density and speed v, the probability of losing 2S is therefore

P = (Γ/v) ∫dx |ψ_P|².

For weak coupling, put ψ_S = exp(ikx) in the second equation and neglect Γ in it. With Ṽ(q) = ∫dx V(x)exp(−iqx), its Fourier transform gives

ψ_P(k′) = −Ṽ(k′−k)/[Δ − E + k′²/(2m_c)],

P = (Γ/v) ∫dk′/(2π) |Ṽ(k′−k)|²/[Δ − E + k′²/(2m_c)]².

The denominator stays positive below threshold. This is the wave expression of virtual excitation: 2P has an amplitude near the molecule but no outgoing state.

**What changes above threshold**

For E > Δ the 2P component has a real outgoing wave number k₂ = √[2m_c(E−Δ)]. Let k₁ be the incoming wave number. With Γ neglected during the encounter,

ψ_P″ + k₂²ψ_P = 2m_cVψ_S.

The outgoing Green function is exp(ik₂|x|)/(2ik₂). To first order, the forward and backward amplitudes have magnitudes m_c|Ṽ(k₂−k₁)|/k₂ and m_c|Ṽ(k₂+k₁)|/k₂. Multiplication by the outgoing speed k₂/m_c and division by the incoming speed k₁/m_c gives

P_exc = m_c²[|Ṽ(k₁−k₂)|² + |Ṽ(k₁+k₂)|²]/(k₁k₂).

In this approximation the loss does not contain Γ: an atom that leaves in 2P radiates afterwards. Both weak-coupling formulas agree with the two-channel solution within the 1% test tolerance, at relative energies of 0.10 and 0.30 eV and a coupling height of 0.002 eV. The second formula fails close to threshold, where k₂ → 0 makes the first-order probability diverge.

**How large the change is**

The worked model uses V(x) = V₀exp(−x²/b²) with V₀ = 0.10 eV and b = 1 bohr. The height is comparable with the field estimate above. The model omits field rotation, other 2P orientations and the molecular potential, so it shows the mechanism and is not a prediction of H2 cross sections. The full two-channel solution is used because V₀ is about half of Δ.

The losses of 2S per passage are:

- 0.10 eV laboratory energy: 2.8×10⁻⁴
- 0.20 eV: 2.4×10⁻⁴
- 0.30 eV: 2.5×10⁻⁴
- 0.35 eV: 2.3×10⁻²
- 0.45 eV: 7.6×10⁻³

Between 0.30 and 0.35 eV the loss rises by a factor of about 90 for this profile. The factor is sensitive to the shape: at the same height it is about 150 for b = 0.7 bohr, 13 for b = 1.3 bohr and under 4 for b = 1.6 bohr. The order of magnitude below threshold can be estimated from the clocks. At 0.20 eV the atom crosses 1 bohr in 9.02 fs, so the static peak admixture gives the estimate

P ≈ 0.145 × (9.02 fs)/(8580 fs) ≈ 1.5×10⁻⁴.

This is the right order; the exact factor depends on the profile and on the motion.

Above threshold the loss is smaller at 0.45 eV than at 0.35 eV. Opening the channel does not imply that excitation grows steadily with energy. Solved at more energies, the same equations give a local maximum near 0.36 eV, a dip to about 1×10⁻³ near 0.42 eV, and then a rise to 0.13 at 0.6 eV and about 0.36 at 1.2 eV. In this model, atoms between 0.6 and 1.2 eV are therefore lost much more readily than the two listed values suggest. That the dip comes from interference between excitation on the way in and on the way out is a conjecture.

To turn a loss per passage into a rate, take 100 Pa, 300 K and a round cross section of 10⁻¹⁹ m². The temperature fixes only the density here; the molecules are still treated as at rest. At 0.20 eV the collision rate is 1.42×10⁷ s⁻¹, or one collision every 71 ns. The induced radiative rate is

1.42×10⁷ × 2.42×10⁻⁴ s⁻¹ ≈ 3.4×10³ s⁻¹.

This is 0.75% of the muon decay rate. With the molecules held at rest, the two rates become equal near 1.3×10⁴ Pa. Survival below threshold is thus a statement about density as well as energy. These figures count closed-channel collisions only. In a real 300 K gas an atom at 0.20 eV, moving at 5868 m/s, reaches the threshold against a molecule approaching head-on at 7345 − 5868 = 1477 m/s, about 1.3 times the one-axis rms speed, and such collisions add real excitation that is not included above. It is the larger term: averaging the same model loss over a 300 K Maxwell distribution of H2 velocities, about one collision in six is open, the loss rate at 100 Pa rises to about 4×10⁴ s⁻¹, and it equals the muon decay rate near 1.2×10³ Pa.

At 0.35 eV the speed is larger by √(0.35/0.20) = 1.32. With the same cross section, and the molecules again at rest, the model loss rate is

1.42×10⁷ × 1.32 × 2.27×10⁻² s⁻¹ ≈ 4.3×10⁵ s⁻¹,

close to the muon decay rate. With a loss of about 2% per passage, an atom at this energy usually survives its first collision in this model. Whether it falls below threshold before it is excited depends on elastic slowing, which the model does not contain.

**What to do in a kinetic calculation**

Apply the test to the relative energy of each collision, E ≥ Δ − (internal energy given up by H2), after sampling the molecular velocity and rotational state. A fixed laboratory cut near 0.31 eV is suitable for a cold target without rotational energy transfer, bearing in mind that hyperfine structure spreads it over roughly 0.30 to 0.34 eV and that thermal motion of H2 causes a similar spread already at 20 K.

For atoms born above threshold, include elastic slowing. If the energy falls in many small steps at the rate −dT/dt = L(T), and R(T) is the total loss rate including muon decay, then dN/dt = −RN gives dN/dT = (R/L)N. Integration from the initial energy T₀ down to T_th yields

N(T_th)/N(T₀) = exp[−∫ from T_th to T₀ dT R(T)/L(T)].

When single collisions remove a large share of the energy, this continuous formula fails and the collisions should be sampled individually. That is the case here if elastic scattering is isotropic in the centre-of-mass frame: on H2 at rest the mean share lost per collision is then 2mM/(m+M)², or 46%. The formula is suitable only if scattering is strongly forward.

Below threshold, set the real 2P channel to zero but keep two separate terms: the small induced radiative loss and nonradiative quenching. The second needs its own molecular calculation or measured rate. If the purpose is a precise threshold rather than a survival estimate, the omitted level shifts and the hyperfine states must be added to Δ first. The numerical output gives the remaining intermediate values.

Numbers as computed

```
muon-proton reduced mass: 185.841 electron masses
muonic Bohr radius: 284.7 fm
reduced electron Compton length: 386.2 fm
vacuum-polarization gap: 0.20501 eV
same gap, momentum-space route: 0.20501 eV
same effect in ordinary hydrogen: 1.110e-07 eV
proton rms charge radius: 0.8407 fm
proton-size lift of 2S: 0.00367 eV
proton-size lift, sphere integral: 0.00366 eV
2P-2S gap used: 0.2013 eV
2P radiative rate: 1.165e+11 1/s
2P lifetime: 8.58 ps
2S two-photon rate: 1529.3 1/s
muon decay rate: 4.571e+05 1/s
muon lifetime: 2.188 microseconds
free 2S lifetime: 2.180 microseconds
mass ratio muonic atom/H2: 0.5560
lab threshold on H2 at rest: 0.3133 eV
lab threshold on H atom at rest: 0.4252 eV
gas temperature: 300 K
one-axis rms H2 speed: 1112 m/s
relative speed at threshold: 7345 m/s
lab threshold, H2 approaching at rms: 0.2256 eV
rigid-rotor bond length chosen: 1.4 bohr
rotor energy released J=2 to J=0: 0.0454 eV
lab threshold with that release: 0.2427 eV
2S-2P dipole length: 0.01614 bohr
distance from H atom: 1.5 bohr
2S-2P coupling at that distance: 0.0826 eV
model coupling height: 0.10 eV
model coupling width: 1.0 bohr
lab energy 0.10 eV: 2S loss per passage 2.776e-04
lab energy 0.20 eV: 2S loss per passage 2.416e-04
lab energy 0.30 eV: 2S loss per passage 2.536e-04
lab energy 0.35 eV: 2S loss per passage 2.273e-02
lab energy 0.45 eV: 2S loss per passage 7.570e-03
gas pressure: 100 Pa
chosen collision cross section: 1.0e-19 m^2
speed at lab energy 0.20 eV: 5868 m/s
time to cross coupling width: 9.02 fs
collision rate: 1.417e+07 1/s
mean time between collisions: 70.6 ns
model radiative loss rate at 0.20 eV: 3.423e+03 1/s
pressure where it equals muon decay: 1.335e+04 Pa
```
